Worked problem: anisotropy of the conduction-band mass in wurtzite ZnO

Problem

The conduction-band minimum of wurtzite ZnO is described at Γ by a k·p model without spin–orbit coupling. The z axis is the hexagonal c axis, m is the free-electron mass, and energies are measured from the conduction edge, E_c = 0. The conduction state is assumed to be invariant under the point group C6v (representation A1). It couples to four levels:

• a valence doublet X, Y (representation E1) at −E_g;
• a valence singlet Z (A1) at −(E_g + Δ);
• an upper doublet X′, Y′ (E1) at +U⊥;
• an upper singlet Z′ (A1) at +U∥.

The strength of each coupling is given by an energy 2|p|²/m, where p is the momentum matrix element with the conduction state. This energy is assumed to be E_P for both valence levels and Q for both upper levels.

Data:

• E_g = 3.44 eV (compiled value, Miglio 2020), assumed to be the distance to the valence doublet;
• m⊥ = 0.24 m (compiled value, Karazhanov 2005); the compiled entry names no direction, and the model assumes that it is the mass for motion perpendicular to c;
• Δ = 0.04 eV, U⊥ = 9 eV, U∥ = 6 eV and Q = 6 eV, all assumed;
• ħ²/2m = 0.03810 eV nm².

(a) Derive the inverse effective-mass tensor and show that it has two independent components here.
(b) Find E_P, the momentum matrix element and the mass m∥ along c.
(c) Separate the anisotropy into a valence part and an upper-level part.
(d) An electron has |k| = 0.2 nm⁻¹ at an angle θ = 60° to c. Find its energy and the direction of its velocity.
(e) The coupling energy of Z′ alone is now varied, with all other parameters fixed. At what value does the inverse mass along c change sign?

Solution

(a) The tensor

Write the Bloch function as exp(ik·r) u(r), with u periodic. For a local crystal potential V, u is an eigenfunction of

H(k) = p²/2m + V + ħ²k²/2m + (ħ/m) k·p.

The states at k = 0 form an orthonormal basis u_l with energies E_l. Let p^a_cl = ⟨u_c|p_a|u_l⟩.

The first-order energy is (ħ/m) k·p_cc. Since H(0) is real and the conduction level is nondegenerate, u_c can be chosen real. Then p_cc = −iħ∫u_c∇u_c d³r = −(iħ/2)∫∇(u_c²) d³r, which vanishes over a cell because u_c is periodic. Second-order perturbation theory gives

E_c(k) = ħ²k²/2m + (ħ²/m²) Σ_{l≠c} |k·p_cl|²/(E_c − E_l).   (1)

Since p is Hermitian, |k·p_cl|² = Σ_ab k_a k_b p^a_cl p^b_lc. The inverse mass is defined by (m/m*)_ab = (m/ħ²) ∂²E_c/∂k_a∂k_b, so

(m/m*)_ab = δ_ab + (1/m) Σ_{l≠c} (p^a_cl p^b_lc + p^b_cl p^a_lc)/(E_c − E_l).   (2)

The two products are complex conjugates of each other, and exchanging a and b exchanges them. The tensor is therefore real and symmetric. On the diagonal each level contributes 2|p^a_cl|²/[m(E_c − E_l)]. This is positive or zero for a lower level and negative or zero for an upper one. As long as the inverse mass stays positive, lower levels make the electron lighter and upper levels make it heavier.

Under C6v, p_z transforms as A1 and (p_x, p_y) as E1. Because u_c is invariant, p_z couples it to Z and Z′, p_x to X and X′, and p_y to Y and Y′. The x and y matrix elements within a doublet are equal. No level couples through two different components, so the off-diagonal elements vanish. Equation (2) reduces to

m/m⊥ = 1 + E_P/E_g − Q/U⊥,   (3)
m/m∥ = 1 + E_P/(E_g + Δ) − Q/U∥.   (4)

For Δ = 0 and U∥ = U⊥ the two expressions coincide and the mass is isotropic, as cubic symmetry requires at Γ.

(b) Coupling and longitudinal mass

Solving (3) for the valence coupling gives

E_P = E_g (m/m⊥ − 1 + Q/U⊥)
= 3.44 eV × (4.167 − 1 + 0.6667)
= 13.2 eV.

The matrix element follows from E_P = 2|p|²/m:

|p|/ħ = √(m E_P/2)/ħ = 9.30 nm⁻¹.

Equation (4) then gives

m/m∥ = 1 + 3.789 − 1.000 = 3.789,

so m∥ = 0.264 m and m∥/m⊥ = 1.10. In this model the electron is heavier along c.

The effect of the upper levels can be seen by setting Q = 0 at the same E_P. The masses would then be 0.207 m perpendicular to c and 0.209 m along c, both smaller than the values with Q included.

(c) Origin of the anisotropy

Subtracting (4) from (3) gives

m/m⊥ − m/m∥ = E_P Δ/[E_g(E_g + Δ)] + Q(1/U∥ − 1/U⊥).

The valence part is 0.0441 and the upper-level part is 0.333, with sum 0.377. Both are positive: the valence singlet lies farther from the conduction edge than the valence doublet, and so lightens the electron less, while the upper singlet lies closer than the upper doublet, and so makes it heavier. With the assumed parameters the upper-level part is the larger.

(d) A tilted wavevector

Choose k in the x–z plane, so that k_x = k sin θ and k_z = k cos θ. To second order,

E = (ħ²k²/2m) [(m/m⊥) sin²θ + (m/m∥) cos²θ]
= 1.524 meV × 4.072
= 6.206 meV.

The velocity is v = ∇_k E/ħ, with components

v_x = ħk sin θ/m⊥ = 8.35 × 10⁴ m/s,
v_z = ħk cos θ/m∥ = 4.39 × 10⁴ m/s.

Its angle ψ to the c axis satisfies tan ψ = v_x/v_z = (m∥/m⊥) tan θ, so ψ = 62.3°. The velocity is turned away from c relative to k, because m∥ > m⊥.

The energy can be checked by diagonalising H(k) in the basis of u_c, X, Z, X′ and Z′. For this k the states Y and Y′ do not couple to u_c. Matrix elements of k·p among the valence and upper states are set to zero in this check. With suitable phases of the basis states, the couplings of u_c are

√(E_P ħ²k_x²/2m) to X,   √(E_P ħ²k_z²/2m) to Z,
√(Q ħ²k_x²/2m) to X′,   √(Q ħ²k_z²/2m) to Z′.

Each diagonal element is the level energy plus ħ²k²/2m. The conduction eigenvalue is 6.198 meV, which lies below the second-order energy by 0.0086 meV.

(e) Sign change of the inverse mass

Let Q∥ be the coupling energy of Z′. Equation (4) with Q replaced by Q∥ vanishes at

Q∥ = U∥ [1 + E_P/(E_g + Δ)] = 28.7 eV.

Above this value the upper level outweighs the free-electron and valence terms, and the mass along c is negative. The transverse mass does not contain Q∥ and stays positive, so the conduction edge at Γ is then a saddle point of E_c(k).